\section*{Wafer temperature rise on a gas-cooled chuck}

\subsection*{Statement}

A wafer receives the heat flux $q$ from a plasma on its front face and loses it through a thin gas layer to a chuck at temperature $T_c$. In the steady state its temperature $T_w$ exceeds that of the chuck by
\begin{equation}
\Delta T = T_w-T_c=\frac{q}{h}.
\label{eq:main}
\end{equation}
The heat flux is
\begin{equation}
q=\Gamma_i\left(eV_s+E_{iz}+2k_BT_e\right)+R\,N\,\Delta H\,f ,
\label{eq:q}
\end{equation}
and the heat transfer coefficient of the gas layer is
\begin{equation}
h=\frac{k_g}{g+\ell_1+\ell_2},\qquad
\ell_j=\frac{2-a_j}{2a_j}\,\frac{k_g}{h_0},
\label{eq:h}
\end{equation}
with
\begin{equation}
h_0=p\,\frac{\gamma+1}{\gamma-1}\sqrt{\frac{k_B}{8\pi mT}} .
\label{eq:h0}
\end{equation}
At low pressure $h$ tends to a value that does not contain the gap $g$:
\begin{equation}
h_{fm}=\alpha_{\mathrm{eff}}\,h_0,\qquad
\alpha_{\mathrm{eff}}=\frac{a_1a_2}{a_1+a_2-a_1a_2}.
\label{eq:hfm}
\end{equation}
After the plasma is switched on, the wafer approaches the steady state with the time constant
\begin{equation}
\tau=\frac{\rho c\,t_w}{h}.
\label{eq:tau}
\end{equation}

\subsection*{Symbols and premises}

\textbf{Plasma side.} $\Gamma_i$ is the flux of singly charged positive ions. They start from rest in the plasma and fall without collisions through the mean potential drop $V_s$. $E_{iz}$ is the ionization energy of the corresponding neutral, $T_e$ the electron temperature and $e$ the elementary charge. The electrons are Maxwellian, and the sheath repels them without collisions. The wafer draws no net charge over a radio-frequency cycle and emits no secondary electrons. All the energy that ions and electrons bring stays in the wafer. The surface is etched at the rate $R$ (depth per time). $N$ is the number of atoms per volume of the etched solid, $\Delta H$ the heat released per removed atom, counted positive when heat is released, and $f$ the fraction of it that stays in the wafer. No other heat source acts on the wafer.

\textbf{Gas side.} The gap has uniform width $g$ and holds an ideal gas at rest with pressure $p$, molecular mass $m$, heat capacity ratio $\gamma$ and thermal conductivity $k_g$, which is taken as independent of pressure. Each molecule has $\zeta$ classical internal degrees of freedom. The energy accommodation coefficients are $a_1$ at the wafer and $a_2$ at the chuck, with $0<a_j\le 1$, and apply to the total energy of a molecule. Heat crosses the gap through the gas alone. Temperature differences are small against $T$, so that $q$ is kept to first order in them and the coefficients are evaluated at $T=T_c$.

\textbf{Wafer.} The thickness $t_w$, the density $\rho$ and the specific heat $c$ are constant. All fluxes are uniform over the area, and heat flow at the edge is left out. The temperature is first taken as uniform through the thickness; this premise is dropped in step 6.

\subsection*{Proof}

\textbf{Step 1: heat flux from the plasma.} An ion reaches the surface with the kinetic energy $eV_s$. Since the wafer draws no net charge, one electron arrives per ion on average over a cycle. An ion and an electron at rest just outside the surface hold the energy $E_{iz}$ above that of the neutral in its ground state. This energy is released when they combine, whatever the path through the solid.

The kinetic energy of the arriving electron remains to be found. Let the sheath present a barrier $w\,k_BT_e$ with $w\ge 0$, and let $y\,k_BT_e$ be the energy of the motion normal to the surface before the barrier. In a Maxwellian flux $y$ is distributed as $e^{-y}$, because the factor $v\,dv$ of the flux is proportional to $dy$. Electrons with $y>w$ arrive, and they keep the normal energy $(y-w)k_BT_e$. Its mean is
\begin{equation}
k_BT_e\,\frac{\int_w^\infty (y-w)e^{-y}\,dy}{\int_w^\infty e^{-y}\,dy}=k_BT_e .
\end{equation}
The two transverse directions add $k_BT_e/2$ each, which gives $2k_BT_e$ per electron. The result does not contain $w$, so it also holds for a barrier that varies slowly against the transit time of an electron. The charged particles therefore supply $\Gamma_i(eV_s+E_{iz}+2k_BT_e)$.

Etching removes $RN$ atoms per area and time, each of which leaves the heat $f\Delta H$ in the wafer. The sum of both parts is (\ref{eq:q}).

\textbf{Step 2: energy carried by a molecular stream.} In a gas of number density $n$ the number of molecules that cross a plane from one side, per area and time, is
\begin{equation}
\Phi=n\int_0^\infty v\sqrt{\frac{m}{2\pi k_BT}}\;e^{-mv^2/2k_BT}\,dv
=n\sqrt{\frac{k_BT}{2\pi m}}=\frac{p}{\sqrt{2\pi mk_BT}},
\label{eq:phi}
\end{equation}
where the last form uses $p=nk_BT$. With the additional factor $mv^2/2$ the integral equals $\Phi k_BT$, so the normal motion contributes $k_BT$ per crossing molecule. The transverse motion contributes another $k_BT$, and the internal motion contributes $\zeta k_BT/2$. The mean energy per crossing molecule is thus
\begin{equation}
\varepsilon=\frac{\zeta+4}{2}\,k_BT .
\end{equation}
The heat capacities per molecule are $(\zeta+3)k_B/2$ at constant volume and $(\zeta+5)k_B/2$ at constant pressure. Hence $\gamma=(\zeta+5)/(\zeta+3)$, from which $(\gamma+1)/(\gamma-1)=\zeta+4$ and
\begin{equation}
\varepsilon=\frac{\gamma+1}{2(\gamma-1)}\,k_BT .
\label{eq:eps}
\end{equation}

Let $z$ run from the wafer at $z=0$ to the chuck at $z=g$. The stream moving towards the chuck is given the temperature $T^+$ and the stream moving towards the wafer the temperature $T^-$, each defined through the mean energy (\ref{eq:eps}) of its molecules. The gas has no net flow, so both streams carry the same number flux. To first order in the temperature differences this flux may be taken as the equilibrium value (\ref{eq:phi}). The net heat flux towards the chuck is
\begin{equation}
q=\Phi k_B\,\frac{\gamma+1}{2(\gamma-1)}\,(T^+-T^-)=h_0\,(T^+-T^-).
\label{eq:streams}
\end{equation}
Here $\Phi k_B/2=p\sqrt{k_B/(8\pi mT)}$ has been used, which yields $h_0$ in the form (\ref{eq:h0}).

\textbf{Step 3: conditions at the walls.} The accommodation coefficient is the change in mean energy of the molecules at a wall, divided by the change that would bring them to the wall temperature. Since $\varepsilon$ is proportional to temperature, this means
\begin{equation}
T^+(0)=T^-(0)+a_1\left[T_w-T^-(0)\right],
\end{equation}
\begin{equation}
T^-(g)=T^+(g)+a_2\left[T_c-T^+(g)\right].
\end{equation}
Insertion of each condition into (\ref{eq:streams}) gives
\begin{equation}
T_w-T^-(0)=\frac{q}{a_1h_0},\qquad T^+(g)-T_c=\frac{q}{a_2h_0}.
\label{eq:walls}
\end{equation}

\textbf{Step 4: the gap.} One further premise closes the problem: the local gas temperature is the mean of the two stream temperatures, $T_g=(T^++T^-)/2$, and it obeys Fourier's law $q=-k_g\,dT_g/dz$ up to the walls. As $q$ does not depend on $z$ in the steady state,
\begin{equation}
T_g(0)-T_g(g)=\frac{qg}{k_g}.
\label{eq:fourier}
\end{equation}
From (\ref{eq:streams}) follow $T_g=T^-+q/(2h_0)$ and $T_g=T^+-q/(2h_0)$. With (\ref{eq:walls}) the temperature jumps at the walls become
\begin{equation}
T_w-T_g(0)=\frac{q}{h_0}\left(\frac{1}{a_1}-\frac12\right)=\frac{q\,\ell_1}{k_g},
\end{equation}
\begin{equation}
T_g(g)-T_c=\frac{q}{h_0}\left(\frac{1}{a_2}-\frac12\right)=\frac{q\,\ell_2}{k_g}.
\end{equation}
Each jump equals the temperature drop over an additional gas layer of thickness $\ell_j$, the jump distance. The sum of the two jumps and (\ref{eq:fourier}) is
\begin{equation}
T_w-T_c=\frac{q\,(g+\ell_1+\ell_2)}{k_g},
\end{equation}
which proves (\ref{eq:main}) and (\ref{eq:h}).

\textbf{Step 5: limits in pressure.} The jump distances add up to
\begin{equation}
\ell_1+\ell_2=\frac{k_g}{h_0}\left(\frac1{a_1}+\frac1{a_2}-1\right)=\frac{k_g}{\alpha_{\mathrm{eff}}h_0}=\frac{k_g}{h_{fm}} .
\end{equation}
The thermal resistance of the layer is therefore a sum of two terms:
\begin{equation}
\frac1h=\frac{g}{k_g}+\frac{1}{h_{fm}} .
\label{eq:series}
\end{equation}
The first term does not contain the pressure and the second does not contain the gap. Since $h_{fm}$ is proportional to $p$, the ratio $h/h_{fm}=1/(1+gh_{fm}/k_g)$ tends to 1 as $p\to0$ at fixed $g$. This is the limit (\ref{eq:hfm}), in which $\Delta T$ is proportional to $1/p$. For $p\to\infty$ the coefficient tends to $k_g/g$ instead. The two terms are equal at the pressure
\begin{equation}
p^*=\frac{k_g}{g}\,\frac{p}{h_{fm}},
\label{eq:pstar}
\end{equation}
where $p/h_{fm}$ does not depend on pressure.

The low-pressure limit also follows without Fourier's law. If molecules cross the gap without collisions, $T^+$ and $T^-$ do not depend on $z$. Then (\ref{eq:streams}) and (\ref{eq:walls}) give
\begin{equation}
T_w-T_c=(T_w-T^-)-(T^+-T^-)+(T^+-T_c)
=\frac{q}{h_0}\left(\frac1{a_1}-1+\frac1{a_2}\right)=\frac{q}{h_{fm}} .
\end{equation}

\textbf{Step 6: time constant and wafer thickness.} Let the gas layer follow the wafer temperature without delay, and let $\theta(t)=T_w(t)-T_c$. The energy balance per area is
\begin{equation}
\rho c\,t_w\,\frac{d\theta}{dt}=q-h\theta .
\end{equation}
With $\theta(0)=0$ and constant $q$ its solution is
\begin{equation}
\theta(t)=\frac qh\left(1-e^{-t/\tau}\right),\qquad \tau=\frac{\rho c\,t_w}{h},
\end{equation}
which proves (\ref{eq:tau}).

Now let the temperature vary through the thickness, with $k_s$ the thermal conductivity of the wafer and all plasma heat released at the front face. In the steady state the flux $q$ passes through the whole wafer. The back face then lies $q/h$ above the chuck, and the front face lies higher by
\begin{equation}
\frac{q\,t_w}{k_s}=\mathrm{Bi}\,\frac qh,\qquad \mathrm{Bi}=\frac{h\,t_w}{k_s}.
\label{eq:bi}
\end{equation}
A deviation from the steady state obeys the heat equation without a source. With $s$ the distance from the front face, where the deviation has zero slope, its modes are
\begin{equation}
\cos\left(\frac{xs}{t_w}\right)\exp\left(-\frac{k_sx^2t}{\rho c\,t_w^2}\right).
\end{equation}
At the back face conduction must equal the loss to the gas, which requires $x\tan x=\mathrm{Bi}$. The smallest positive root $x_1$ belongs to the slowest mode, whose time constant is
\begin{equation}
\tau_1=\frac{\rho c\,t_w^2}{k_sx_1^2}=\tau\,\frac{\mathrm{Bi}}{x_1^2}=\tau\,\frac{\tan x_1}{x_1}
=\tau\left(1+\frac{\mathrm{Bi}}{3}+O(\mathrm{Bi}^2)\right).
\label{eq:tau1}
\end{equation}
The last form uses $\tan x/x=1+x^2/3+O(x^4)$ and $x_1^2=\mathrm{Bi}+O(\mathrm{Bi}^2)$. The uniform-temperature result (\ref{eq:tau}) is thus the leading term for small $\mathrm{Bi}$. $\blacksquare$

\subsection*{Illustration: silicon wafer with hydrogen backside gas}

A silicon wafer of 300 mm diameter and 0.775 mm thickness is etched on a chuck at 300 K. The backside gas is H$_2$ at 10 Torr with molecular mass 2.016 amu. The thermal conductivity of silicon, $k_s=$ 130 W\,m$^{-1}$\,K$^{-1}$, is a compiled value listed by the Ioffe Institute without a stated temperature. The other data are set as follows; those marked ``assumed'' are parameters of a model system.

\begin{center}
\begin{tabular}{lll}
Quantity & Value & Status\\
\hline
ion current density $e\Gamma_i$ & 30 A\,m$^{-2}$ & given\\
potential drop $V_s$ & 300 V & given\\
electron temperature $k_BT_e$ & 3 eV & given\\
etch rate $R$ & 5 nm\,s$^{-1}$ & given\\
ionization energy $E_{iz}$ & 13 eV & assumed\\
atomic density $N$ & 50 nm$^{-3}$ & assumed\\
reaction heat $\Delta H$ & 3 eV & assumed\\
retained fraction $f$ & 0.5 & assumed\\
gap $g$ & 0.01 mm & assumed\\
gas conductivity $k_g$ & 0.2 W\,m$^{-1}$\,K$^{-1}$ & assumed\\
internal degrees of freedom $\zeta$ & 2 & assumed\\
accommodation at wafer $a_1$ & 0.3 & assumed\\
accommodation at chuck $a_2$ & 0.5 & assumed\\
heat capacity per volume $\rho c$ & 1.6 J\,cm$^{-3}$\,K$^{-1}$ & assumed
\end{tabular}
\end{center}

\textbf{Heat flux.} By (\ref{eq:q}) the charged particles supply 0.957 W\,cm$^{-2}$ and the reaction supplies 0.00601 W\,cm$^{-2}$. The sum is $q=$ 0.963 W\,cm$^{-2}$, or 681 W over the wafer area.

\textbf{Gas layer.} The assumed $\zeta$ gives $\gamma=7/5$, and (\ref{eq:h0}) gives $h_0=$ 0.592 W\,cm$^{-2}$\,K$^{-1}$. With $\alpha_{\mathrm{eff}}=$ 0.231 the low-pressure coefficient is $h_{fm}=$ 0.137 W\,cm$^{-2}$\,K$^{-1}$. The jump distances are $\ell_1=$ 0.0958 mm and $\ell_2=$ 0.0507 mm. Their sum exceeds the gap, so the second term of (\ref{eq:series}) is the larger one. The complete coefficient is $h=$ 0.128 W\,cm$^{-2}$\,K$^{-1}$. The two terms would be equal at $p^*=$ 146 Torr, by (\ref{eq:pstar}).

\textbf{Temperature rise.} Equation (\ref{eq:main}) yields
\begin{equation}
\Delta T=\frac qh=7.54\ \mathrm{K}.
\end{equation}
Of this, $q/h_{fm}=$ 7.05 K does not depend on the gap, and $qg/k_g=$ 0.482 K is proportional to it. The rise is less than one thirtieth of $T_c$, in keeping with the first-order treatment.

\textbf{Time constant and thickness.} Equation (\ref{eq:tau}) gives $\tau=$ 0.970 s. From (\ref{eq:bi}), $\mathrm{Bi}=$ 0.762\,\%, and the front face is 0.0574 K warmer than the back face. By (\ref{eq:tau1}) the variation of temperature through the thickness lengthens the slowest time constant by 0.254\,\% to first order in $\mathrm{Bi}$. These values belong to the model with the assumed parameters of the table.